**No-phonon strength of a donor-bound exciton in silicon**

The program examines $S=|G(k_0)|^2$, where $G$ is the Fourier component of the product of electron and hole envelopes at the valley wavevector $k_0$. For an exponential electron envelope of radius $a$ and a Gaussian hole of size $b$, the leading result is $S=64/(\sqrt\pi a^5b^3k_0^8)$, which scales as $E_D^{5/2}$ with donor binding energy $E_D$. It asserts this result against numerical quadrature, and the reduction to envelope components against direct integration in a one-dimensional crystal. Further assertions cover the phonon sum, the effect of a hole cusp, the momentum-space Schrödinger equation and the Fourier transform of an ellipsoidal envelope. From Sb to Bi, $S$ grows by a factor of 3.5 in the hydrogenic model and 6.1 with a central-cell potential. The fitted exponents are 2.48 and 3.56, so the growth is common to both models but the exponent is not. Letting the core repel the hole changes the Bi-to-Sb ratio of $|G(k_0)|^2$ to 12.3. This is not a ratio of no-phonon strengths, because the hole-gradient term left out of $G$ is then several times larger than $k_0G(k_0)$.

## Verification by program

```python
# Result under test: for a smooth hole envelope, the no-phonon strength of an exciton
# bound to a Si donor is represented, up to a roughly constant factor, by
#   S = |G(k0)|^2,  G(K) = integral of H(r) F(r) exp(iK.r),
# and for F = exp(-r/a)/sqrt(pi a^3), H = (pi b^2)^(-3/4) exp(-r^2/(2 b^2)):
#   S -> 64 / (sqrt(pi) a^5 b^3 k0^8), hence S ~ E_D^(5/2) for a = hbar/sqrt(2 m E_D).
# F, H: electron and hole envelopes; a, b: their sizes; k0: valley wavevector;
# E_D: donor binding energy. Lengths in nm, energies in meV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq, minimize

pi = np.pi
T0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21          # hbar^2/(2 m0), meV nm^2
E2 = sc.e / (4 * pi * sc.epsilon_0) * 1e12            # e^2/(4 pi eps0), meV nm
m_e, m_h, m_t, m_l, eps = 0.30, 0.50, 0.19, 0.92, 12.0
lattice, b = 0.54, 4.0
k0 = 0.85 * 2 * pi / lattice
t_e, t_h, C = T0 / m_e, T0 / m_h, E2 / eps
donors = {"Sb": 43.0, "P": 46.0, "As": 54.0, "Bi": 71.0}
names = list(donors)
ED = np.array([donors[n] for n in names])

r = np.linspace(0.0, 40.0, 20001)
inv_r = np.zeros_like(r)
inv_r[1:] = 1 / r[1:]
hole = (pi * b**2)**-0.75 * np.exp(-r**2 / (2 * b**2))


def fourier(rf, K):
    """3D Fourier component of a spherical function f, given r*f."""
    return 4 * pi / K * simpson(rf * np.sin(K * r), x=r)


def slope(S):
    return np.polyfit(np.log(ED), np.log(S), 1)[0]


# --- Bloch functions times envelopes in a 1D crystal of period 1
def crystal_test():
    n = np.arange(-5, 6)
    g = 2 * pi * n
    V = np.zeros((11, 11), complex)
    for i in range(11):
        for j in range(11):
            d = n[i] - n[j]
            V[i, j] = {1: 3, -1: 3, 2: -1.5j, -2: 1.5j}.get(d, 0)
    kv = 0.7 * pi
    v = np.linalg.eigh(np.diag(g**2 / 2) + V)[1][:, 0]
    c = np.linalg.eigh(np.diag((kv + g)**2 / 2) + V)[1][:, 1]
    x = np.arange(-80000, 80001) / 200.0
    uv = sum(v[i] * np.exp(1j * g[i] * x) for i in range(11))
    phi = sum(c[i] * np.exp(1j * (kv + g[i]) * x) for i in range(11))
    dphi = sum(1j * (kv + g[i]) * c[i] * np.exp(1j * (kv + g[i]) * x)
               for i in range(11))
    H1 = np.exp(-x**2 / (2 * 60.0**2))
    K = kv + g[None, :] - g[:, None]
    bloch_sum = np.sum(np.conj(v)[:, None] * g[:, None] * c[None, :] / K**2)
    direct, errors = [], []
    for a1 in (20.0, 30.0):
        F1 = np.exp(-np.abs(x) / a1)
        dpsi = F1 * dphi - np.sign(x) / a1 * F1 * phi
        M = np.sum(np.conj(H1 * uv) * (-1j) * dpsi) / 200.0
        direct.append(M)
        errors.append(abs(M / (2 / a1 * bloch_sum) - 1))
    assert max(errors) < 0.01
    assert abs(abs(direct[0] / direct[1])**2 / 1.5**2 - 1) < 0.01
    return max(errors)


crystal_error = crystal_test()

# --- scaled hydrogenic donors: quadrature against the closed form
a_D = np.sqrt(t_e / ED)
S_hyd, TO_hyd, S_formula = [], [], []
for a in a_D:
    F = np.exp(-r / a) / np.sqrt(pi * a**3)
    G = fourier(r * F * hole, k0)
    lead = 8 * pi * F[0] * hole[0] / (a * k0**4)
    assert abs(G / (lead * (1 - 2 * (1 / a**2 - 3 / b**2) / k0**2)) - 1) < 1e-3
    S_hyd.append(G**2)
    TO_hyd.append(4 * pi * simpson((r * F * hole)**2, x=r))
    S_formula.append(64 / (np.sqrt(pi) * a**5 * b**3 * k0**8))
S_hyd, TO_hyd, S_formula = map(np.array, (S_hyd, TO_hyd, S_formula))
assert np.max(np.abs(S_hyd / S_formula - 1)) < 0.04   # neglected 1/(k0 a)^2 terms
assert abs(slope(S_hyd) - 2.5) < 0.05

# --- phonon wavevector sum against the real-space overlap of densities
a = a_D[1]
rc_grid = r[::10]
prod = (r * np.exp(-r / a) / np.sqrt(pi * a**3) * hole)[::10]
q = np.linspace(1e-6, 15.0, 601)
Gq = 4 * pi / q * simpson(prod * np.sin(np.outer(q, rc_grid)), x=rc_grid, axis=1)
phonon_sum = simpson(4 * pi * q**2 * Gq**2, x=q) / (2 * pi)**3
assert abs(phonon_sum / TO_hyd[1] - 1) < 2e-3

# --- a hole envelope with its own cusp eta, checked far in the tail
eta, d, Kbig = 0.3, 1.0, 40.0
cc = eta * d / (1 + eta * d)
H_cusp = hole * (1 - cc * np.exp(-r / d)) / (1 - cc)
F = np.exp(-r / a) / np.sqrt(pi * a**3)
tail = 8 * pi * F[0] * hole[0] * (1 / a - eta) / Kbig**4
assert abs(fourier(r * F * H_cusp, Kbig) / tail - 1) < 0.01

# --- central-cell donors: potential -C/r - B exp(-r/rc)/r, B set by E_D
im = 500                                              # matching point r = 1 nm
opts = dict(method="DOP853", rtol=1e-10, atol=1e-13)


def radial(E, B, rc, t, coul, start, stop, y0, points=None):
    def rhs(x, y):
        return [y[1], (E - (coul + B * np.exp(-x / rc)) / x) / t * y[0]]
    return solve_ivp(rhs, (start, stop), y0, t_eval=points, **opts).y


def donor(E, rc, B=None):
    kap = np.sqrt(E / t_e)
    inner = radial(E, 0.0, rc, t_e, C, r[-1], r[im], [1.0, -kap], r[im:][::-1])
    # the core term is negligible outside only for short rc, so keep it there

    def outside(Bv):
        return radial(E, Bv, rc, t_e, C, r[-1], r[im], [1.0, -kap], r[im:][::-1])

    def wronskian(Bv):
        o = radial(E, Bv, rc, t_e, C, 1e-6, r[im], [1e-6, 1.0])[:, -1]
        i = outside(Bv)[:, -1] if rc > 0.05 else inner[:, -1]
        return (o[1] * i[0] - o[0] * i[1]) / np.hypot(i[0], i[1])
    if B is None:
        B = brentq(wronskian, 0.0, 1.97 * t_e / rc, xtol=1e-7)
    out = radial(E, B, rc, t_e, C, 1e-6, r[im], [1e-6, 1.0], r[1:im + 1])[0]
    far = outside(B)[0][::-1]
    u = np.concatenate([[0.0], out, far[1:] * out[-1] / far[0]])
    norm = np.sqrt(4 * pi * simpson(u**2, x=r))
    return B, u / norm, 1 / norm                      # B, r*F, F(0)


E_hyd = C**2 / (4 * t_e)
a_hyd = 2 * t_e / C
_, u_test, F0_test = donor(E_hyd, 0.1, B=0.0)
exact_tail = 8 * pi / a_hyd / (k0**2 + a_hyd**-2)**2 / np.sqrt(pi * a_hyd**3)
assert abs(fourier(u_test, k0) / exact_tail - 1) < 2e-3
assert abs(F0_test**2 * pi * a_hyd**3 - 1) < 1e-3


def repelled_hole(B, rc):
    """Factor multiplying H when the core also repels the hole (zero energy)."""
    y = radial(0.0, -B, rc, t_h, 0.0, 1e-6, r[im], [1e-6, 1.0], r[1:im + 1])
    w1, dw1 = y[:, -1]
    w = np.concatenate([[0.0], y[0], w1 + dw1 * (r[im + 1:] - r[im])])
    factor = w * inv_r / dw1
    factor[0] = 1 / dw1
    return factor


def core_series(rc):
    rows = []
    for E in ED:
        B, u, F0 = donor(E, rc)
        Fk = fourier(u, k0)
        coul = fourier(C * inv_r * u, k0)
        core = fourier(B * np.exp(-r / rc) * inv_r * u, k0)
        assert abs((coul + core) / (t_e * k0**2 + E) / Fk - 1) < 2e-3
        S = fourier(u * hole, k0)**2
        TO = 4 * pi * simpson((u * hole)**2, x=r)
        rep = repelled_hole(B, rc)
        G_rep = fourier(u * hole * rep, k0)
        rows.append([B, F0**2, Fk**2, core / (core + coul), S, TO, G_rep, rep[0]])
    return np.array(rows).T


B1, n0, Fk2, share, S_core, TO_core, G_rep, H_rep = core_series(0.1)
S_wide = core_series(0.2)[4]
assert np.all(np.diff(S_core) > 0) and np.all(np.diff(n0) > 0)

# --- anisotropic mass: variational ellipsoidal envelope, sizes at (transverse), al


def ellipsoid_energy(p):
    at, al = np.abs(p)
    if al >= at:
        return 1e3
    e = np.sqrt(1 - (al / at)**2)
    kin = (2 * T0 / m_t / at**2 + T0 / m_l / al**2) / 3
    return kin - C * np.arcsin(e) / (at * e)


fit = minimize(ellipsoid_energy, [2.4, 1.4], method="Nelder-Mead",
               options=dict(xatol=1e-7, fatol=1e-9))
at, al = np.abs(fit.x)


def ellipsoid_tail(K):
    return 8 * pi * at**2 * al / (1 + (al * K)**2)**2


mu, wmu = np.polynomial.legendre.leggauss(200)
rad = rc_grid[None, :]
s_mu = np.sqrt((1 - mu**2) / at**2 + mu**2 / al**2)[:, None]
shell = simpson(rad**2 * np.exp(-rad * s_mu) * np.cos(1.5 * rad * mu[:, None]),
                x=rc_grid, axis=1)
assert abs(2 * pi * np.sum(wmu * shell) / ellipsoid_tail(1.5) - 1) < 1e-3
a_eq = (at**2 * al)**(1 / 3)
sphere_tail = 8 * pi * a_eq**3 / (1 + (a_eq * k0)**2)**2
aniso_gain = (ellipsoid_tail(k0) / sphere_tail)**2

# --- printed numbers
print(f"electron, hole mass: {m_e:.2f}, {m_h:.2f} m0 (rough)")
print(f"transverse, longitudinal mass: {m_t}, {m_l} m0 (rough)")
print(f"permittivity {eps:.0f}, lattice {lattice} nm (rough)")
print(f"hole size b = {b:.1f} nm (chosen)")
print(f"k0 = {k0:.3f} /nm, 1/k0 = {1/k0:.4f} nm")
print(f"hbar^2/2m = {t_e:.2f} meV nm^2, C = {C:.2f} meV nm")
print(f"unscaled donor: E = {E_hyd:.2f} meV, a = {a_hyd:.3f} nm")
print(f"1D crystal: largest relative error {crystal_error:.1e}")
print("Hydrogenic: E_D meV, a nm, k0*a, S, S formula")
for i, n in enumerate(names):
    print(f" {n:2s} {ED[i]:.0f} {a_D[i]:.3f} {k0*a_D[i]:.2f}"
          f" {S_hyd[i]:.3e} {S_formula[i]:.3e}")
R_hyd, R_core = S_hyd / TO_hyd, S_core / TO_core
print("Hydrogenic: overlap /nm^3, R nm^3, S/S(Sb), R/R(Sb)")
for i, n in enumerate(names):
    print(f" {n:2s} {TO_hyd[i]:.3e} {R_hyd[i]:.3e}"
          f" {S_hyd[i]/S_hyd[0]:.3f} {R_hyd[i]/R_hyd[0]:.3f}")
print(f"exponents in E_D: S {slope(S_hyd):.3f}, R {slope(R_hyd):.3f}")
print("Core rc=0.1 nm: B meV nm, F(0)^2 /nm^3, core share, S")
for i, n in enumerate(names):
    print(f" {n:2s} {B1[i]:.1f} {n0[i]:.4f} {share[i]:.4f} {S_core[i]:.3e}")
print("Core: S/S(Sb), R/R(Sb)")
for i, n in enumerate(names):
    print(f" {n:2s} {S_core[i]/S_core[0]:.3f} {R_core[i]/R_core[0]:.3f}")
print(f"exponents in E_D: S {slope(S_core):.3f}, R {slope(R_core):.3f}")
print(f"exponent of S for rc=0.2 nm: {slope(S_wide):.3f}")
print(f"Bi/Sb, core, |F(k0)|^2: {Fk2[3]/Fk2[0]:.3f}")
print(f"  from contact density: {n0[3]/n0[0]:.3f}")
print(f"  from the remaining factor: {Fk2[3]/n0[3]/(Fk2[0]/n0[0]):.3f}")
print("Core also repels hole: H(0) factor, G, |G/G(Sb)| squared")
for i, n in enumerate(names):
    print(f" {n:2s} {H_rep[i]:.4f} {G_rep[i]:.3e} {(G_rep[i]/G_rep[0])**2:.3f}")
print(f"cusp factor in the limit K->inf, B>>C: (1-mh/me)^2 = {(1 - m_h/m_e)**2:.3f}")
print(f"ellipsoid: {at:.3f}, {al:.3f} nm, E = {-fit.fun:.2f} meV")
print(f"trial ellipsoid, valley axis only: S multiplied by {aniso_gain:.1f}")
print(f"parabolic kinetic energy at k0: {t_e*k0**2/1000:.2f} eV")
kT = sc.k / sc.e * 1000
print(f"kT at 4.2 K, 77 K: {4.2*kT:.3f}, {77*kT:.2f} meV")
print(f"0.1 E_D, Sb to Bi: {0.1*ED[0]:.1f} to {0.1*ED[3]:.1f} meV (rough)")
print("OK")
```

Printed output:

```
electron, hole mass: 0.30, 0.50 m0 (rough)
transverse, longitudinal mass: 0.19, 0.92 m0 (rough)
permittivity 12, lattice 0.54 nm (rough)
hole size b = 4.0 nm (chosen)
k0 = 9.890 /nm, 1/k0 = 0.1011 nm
hbar^2/2m = 127.00 meV nm^2, C = 120.00 meV nm
unscaled donor: E = 28.35 meV, a = 2.117 nm
1D crystal: largest relative error 4.0e-04
Hydrogenic: E_D meV, a nm, k0*a, S, S formula
 Sb 43 1.719 17.00 4.086e-10 4.111e-10
 P  46 1.662 16.43 4.831e-10 4.866e-10
 As 54 1.534 15.17 7.195e-10 7.265e-10
 Bi 71 1.337 13.23 1.418e-09 1.440e-09
Hydrogenic: overlap /nm^3, R nm^3, S/S(Sb), R/R(Sb)
 Sb 1.854e-03 2.204e-07 1.000 1.000
 P  1.894e-03 2.551e-07 1.183 1.157
 As 1.986e-03 3.623e-07 1.761 1.644
 Bi 2.130e-03 6.659e-07 3.472 3.021
exponents in E_D: S 2.482, R 2.206
Core rc=0.1 nm: B meV nm, F(0)^2 /nm^3, core share, S
 Sb 1232.4 0.9472 0.8132 6.912e-08
 P  1302.7 1.2636 0.8207 9.672e-08
 As 1433.7 2.2455 0.8331 1.857e-07
 Bi 1592.7 4.7447 0.8458 4.229e-07
Core: S/S(Sb), R/R(Sb)
 Sb 1.000 1.000
 P  1.399 1.360
 As 2.686 2.466
 Bi 6.117 5.238
exponents in E_D: S 3.562, R 3.256
exponent of S for rc=0.2 nm: 3.725
Bi/Sb, core, |F(k0)|^2: 6.120
  from contact density: 5.009
  from the remaining factor: 1.222
Core also repels hole: H(0) factor, G, |G/G(Sb)| squared
 Sb 0.2747 2.321e-05 1.000
 P  0.2585 2.969e-05 1.636
 As 0.2313 4.698e-05 4.096
 Bi 0.2029 8.154e-05 12.337
cusp factor in the limit K->inf, B>>C: (1-mh/me)^2 = 0.444
ellipsoid: 2.498, 1.432 nm, E = 28.14 meV
trial ellipsoid, valley axis only: S multiplied by 19.2
parabolic kinetic energy at k0: 12.42 eV
kT at 4.2 K, 77 K: 0.362, 6.64 meV
0.1 E_D, Sb to Bi: 4.3 to 7.1 meV (rough)
OK
```
